# Sign of Feibelman's d and the size shift of jellium plasmons: verification in Python

```python
# Size shift of jellium-sphere plasmons and Feibelman's d (atomic units inside).
# wp: plasma frequency; w_l = wp*sqrt(l/(2l+1)); wM = w_1; R (or L): background edge;
# d(w): centroid of induced density, positive outside; s: spill-out length
# int_{z>L} n dz/n0; F_n: oscillator strengths; dN: electrons outside R.
# Tested: w^2 = w_l^2[1-(l+1)d/R], alpha = R^3(1+3d(0)/R) to first order in 1/R;
# hard wall: w^2 = w_l^2[1+(l+1)i_l(x)/(x i_l'(x))], x=kappa R, d=-1/kappa,
#   kappa = sqrt(wp^2-w^2)/beta;
# slab: d(w) = sum F_n/n0 (wp^2-w_n^2)/(w_n^2-w^2), sum F_n/n0 (wp^2-w_n^2) = s wp^2;
# sphere: E3^2 = wM^2(1-dN/N), E1^2 = N/alpha, E1<=E3<wM;
# free fluid slab, with no mode below wM: d(wM)>=1.5 d(0)>=1.5 s.
# d_eff = R(1-w^2/w_l^2)/(l+1) for modes, R(alpha/R^3-1)/3 for the static case.
# Models: hard-wall fluid; Thomas-Fermi + (1/9) von Weizsaecker + LDA fluid; TDLDA.
import numpy as np
from scipy.linalg import eigh
from scipy.special import spherical_in, expit
from scipy.optimize import brentq
from scipy.interpolate import CubicSpline
from scipy.constants import physical_constants as pc
from pyscf.dft import libxc

eV = pc['Hartree energy in eV'][0]; ang = pc['Bohr radius'][0]*1e10
pi = np.pi; rs = 4.0; lam = 1/9; n0 = 3/(4*pi*rs**3); wp = np.sqrt(4*pi*n0)
vF = (3*pi**2*n0)**(1/3); beta = vF*np.sqrt(0.6)
wcl = lambda l: wp*np.sqrt(l/(2*l+1))
wM = wcl(1); R92 = rs*92**(1/3)
print(f"rs = {rs:.1f} bohr, n0 = {n0:.6f} bohr^-3, lambda = {lam:.5f}")
print(f"hbar wp = {wp*eV:.4f} eV, hbar wM = {wM*eV:.4f} eV")
print(f"hbar vF = {vF*eV:.4f} eV bohr, hbar beta = {beta*eV:.4f} eV bohr")
print(f"R(N=92) = {R92:.4f} bohr = {R92*ang:.4f} A")

# ---------- hard-wall fluid: finite volumes against closed forms ----------
def hw_sphere(R, l, n):
    h = R/n; r = (np.arange(n)+.5)*h; c = ((np.arange(n-1)+1)*h)**2/h
    S = np.diag(np.r_[c, 0]+np.r_[0, c]+l*(l+1)*h)-np.diag(c, 1)-np.diag(c, -1)
    q = r*np.sqrt(h)
    g = np.minimum.outer(r, r)**l/np.maximum.outer(r, r)**(l+1)/(2*l+1)
    b = wp**2*np.outer(q, q)*g+beta**2*np.eye(n)
    return np.sqrt(eigh(S/np.outer(q, q), b, type=2, eigvals_only=True)[0])
def hw_exact(R, l):
    def f(w):
        x = np.sqrt(wp**2-w**2)/beta*R
        return w**2-wcl(l)**2*(1+(l+1)*spherical_in(l, x)/(x*spherical_in(l, x, True)))
    return brentq(f, wcl(l), 0.95*wp, xtol=1e-14)
def hw_slab(w, n, L=40.0):
    h = L/n; z = (np.arange(n)+.5)*h
    A = 2*np.eye(n)-np.eye(n, k=1)-np.eye(n, k=-1); A[0, 0] = 3; A[-1, -1] = 1; A /= h*h
    H = wp**2*h*np.minimum.outer(z, z)+beta**2*np.eye(n)
    rho = np.linalg.solve(A@H-w*w*np.eye(n), -A@z)
    return ((z-L)@rho)/rho.sum(), A, H
for name, w in (("0", 0.0), ("wM", wM)):
    dn = (4*hw_slab(w, 800)[0]-hw_slab(w, 400)[0])/3; df = -beta/np.sqrt(wp**2-w*w)
    assert abs(dn/df-1) < 1e-4
    print(f"hard wall d({name}): centroid {dn:.4f}, formula {df:.4f} bohr")
d_hw = df
low = np.sqrt(eigh(*hw_slab(0.0, 400)[1:], type=2, eigvals_only=True)[0])
assert low > wp
print(f"hard wall d(wM) = {d_hw*ang:.4f} A; lowest slab mode/wp = {low/wp:.5f}")
for l in (1, 2, 3):
    wn = (4*hw_sphere(R92, l, 400)-hw_sphere(R92, l, 200))/3; we = hw_exact(R92, l)
    assert abs(wn/we-1) < 2e-5 and wn > wcl(l) and hw_sphere(5.0, l, 100) > wcl(l)
    print(f"hard wall l={l}: classical {wcl(l)*eV:.4f}, exact {we*eV:.4f}, grid {wn*eV:.4f} eV")
print(f"hard wall l=1: d-formula {wM*np.sqrt(1-2*d_hw/R92)*eV:.4f} eV, "
      f"linear {(wM+beta/np.sqrt(2)/R92)*eV:.4f} eV")
print(f"hard wall l=1 exact shift = {(hw_exact(R92, 1)-wM)*eV:+.4f} eV")

# ---------- shared grid tools ----------
def lap(n, h, p):  # fourth order; parity p at the origin, node at the outer wall
    D = -30*np.eye(n)+16*(np.eye(n, k=1)+np.eye(n, k=-1))-np.eye(n, k=2)-np.eye(n, k=-2)
    D[0, 0] += 16*p; D[0, 1] -= p; D[1, 0] -= p
    D[-1, -1] -= 16; D[-1, -2] += 1; D[-2, -1] += 1
    return D/(12*h*h)
def coul(x, l, sphere):
    lo, hi = np.minimum.outer(x, x), np.maximum.outer(x, x)
    if sphere: return 4*pi*lo**l/hi**(l+1)/(2*l+1)
    return -4*pi*hi if l == 0 else 4*pi*lo
def lda(n):
    o = libxc.eval_xc('LDA_X,LDA_C_PW', np.maximum(n, 1e-13), spin=0, deriv=2)
    return np.ravel(o[1][0]), np.ravel(o[2][0])
def grid(R, h, pad):
    m = int(round(R/h)); h = R/m; n = m+int(round(pad/h))
    return (np.arange(n)+.5)*h, h, n
vball = lambda x, N, R: np.where(x < R, -N*(3*R*R-x*x)/(2*R**3), -N/x)

# ---------- orbital-free fluid with self-consistent ground state ----------
class Fluid:
    def __init__(s, R, h, pad, sphere):
        x, h, n = grid(R, h, pad); wall = n*h
        rad = x if sphere else np.ones(n); meas = 4*pi if sphere else 1.0
        N = (R/rs)**3 if sphere else n0*R
        vext = vball(x, N, R) if sphere else 4*pi*n0*np.where(x < R, (x*x+R*R)/2, R*x)
        base = np.tanh((wall-x)/0.7)**2*(expit(-(x-R)/0.45) if pad > 0 else 1.0)
        bump = np.exp(-abs(x-R)/1.5)
        c = (N/(meas*h*n0)-base@rad**2)/((base*bump)@rad**2)
        u = rad*np.sqrt(n0*base*(1+c*bump))
        T = -lam/2*lap(n, h, -1 if sphere else 1); C = coul(x, 0, sphere)
        cor = -4*pi*h*h/12  # kink correction of the Coulomb quadrature
        def loc(u):
            d = (u/rad)**2; vx, fx = lda(d); vt = 0.5*(3*pi**2*d)**(2/3)
            return vext+h*(C@(u*u))+cor*d+vt+vx, 2/3*vt+d*(fx+cor)
        def res(u, mu):
            return np.r_[T@u+(loc(u)[0]-mu)*u, (meas*h*u@u-N)/np.sqrt(N)]
        mu = (u@T@u+u@(loc(u)[0]*u))/(u@u); done = False
        for _ in range(80):
            v, nf = loc(u); r0 = res(u, mu); J = np.zeros((n+1, n+1))
            J[:n, :n] = T+np.diag(v-mu+2*nf)+2*h*np.outer(u, u)*C
            J[:n, n] = -u; J[n, :n] = 2*meas*h*u/np.sqrt(N)
            st = np.linalg.solve(J, -r0); t = 1.0
            done = abs(st[:n]).max() < 1e-9*u.max()
            while not done and t > 0.02 and \
                    np.linalg.norm(res(u+t*st[:n], mu+t*st[n])) > np.linalg.norm(r0):
                t /= 2
            u = u+t*st[:n]; mu += t*st[n]
            if done: break
        assert done and u.min() > -1e-7*u.max()
        s.v, s.nf = loc(u)
        s.x, s.h, s.n, s.u, s.mu, s.N, s.R, s.sphere = x, h, n, u, mu, N, R, sphere
        s.out = float(CubicSpline(x, meas*u*u).integrate(R, wall)) if pad > 0 else 0.0
    def ops(s, l):
        p = (-1)**(l+1) if s.sphere else -1
        cent = lam*l*(l+1)/(2*s.x**2) if s.sphere else 0.0
        H = -lam/2*lap(s.n, s.h, p)+np.diag(cent+s.v-s.mu)
        B = H+np.diag(2*s.nf)+2*s.h*np.outer(s.u, s.u)*coul(s.x, l, s.sphere)
        return H, B, s.u*s.x**l
    def modes(s, l):
        H, B, g = s.ops(l); w, V = eigh(H, B, type=2); w2 = w/lam
        return w2, (4*pi/3 if s.sphere else 1.0)*2*w2*(V.T@g)**2*s.h
    def centroid(s, w):
        H, B, g = s.ops(1)
        n1 = 2*s.u*np.linalg.solve(H@B-lam*w*w*np.eye(s.n), -H@g)
        return ((s.x-s.R)@n1)/n1.sum()

slab = Fluid(25.0, 0.1, 10.0, False); spill = slab.out/n0
w2, F = slab.modes(1); wt = F/n0*(wp**2-w2)
assert abs(F.sum()/slab.N-1) < 1e-4 and -slab.mu/np.sqrt(lam) > wp
assert abs(wt.sum()/wp**2/spill-1) < 0.01
print(f"fluid slab: mu = {slab.mu*eV:.4f} eV, vacuum emission threshold = {-slab.mu/np.sqrt(lam)*eV:.4f} eV")
print(f"fluid slab: s = {spill:.4f} bohr, mode sum / wp^2 = {wt.sum()/wp**2:.4f} bohr")
dfl = {}
for name, w in (("0", 0.0), ("wM", wM), ("w2", wcl(2))):
    dfl[name] = slab.centroid(w); dsp = (wt/(w2-w*w)).sum()
    assert abs(dfl[name]-dsp) < 1e-3
    print(f"fluid d({name}): centroid {dfl[name]:.4f}, spectral {dsp:.4f} bohr")
assert dfl["wM"] >= 1.5*dfl["0"] >= 1.5*spill > 0
print(f"fluid d(wM) = {dfl['wM']*ang:.4f} A; 1.5 d(0) = {1.5*dfl['0']:.4f}, 1.5 s = {1.5*spill:.4f} bohr")
below = w2 < wp**2
assert below.any() and w2[0] > wcl(2)**2
print(f"slab modes below wp: {below.sum()}, lowest {np.sqrt(w2[0])*eV:.4f} eV = {np.sqrt(w2[0])/wp:.4f} wp")
for name, w in (("0", 0.0), ("wM", wM)):
    t = wt/(w2-w*w)
    print(f"d({name}) parts: below wp {t[below].sum():+.4f}, above wp {t[~below].sum():+.4f} bohr")
sweep = []
for wall in (0.0, 1.0, 2.0):
    f = Fluid(25.0, 0.1, wall, False); sweep.append(f.centroid(wM))
    if wall == 1.0: assert f.out > 0 and sweep[-1] < 0  # spill-out without a free surface
    print(f"fluid + wall at {wall:.0f} bohr: s = {f.out/n0:.4f}, d(wM) = {sweep[-1]:+.4f} bohr")
assert sweep[0] < 0 and np.all(np.diff(sweep+[dfl["wM"]]) > 0)

radii = np.array([40.0, 80.0, 160.0]); rows = []; ratios = []
for R in radii:
    sp = Fluid(R, 0.2, 10.0, True); a2, Fa = sp.modes(1); b2, Fb = sp.modes(2)
    assert np.argmax(Fa) == 0
    m1, m2 = a2[0], b2[np.argmax(Fb)]
    rows.append([R*(1-m1/wM**2)/2, R*(1-m2/wcl(2)**2)/3, R*((Fa/a2).sum()/R**3-1)/3])
    dm = [slab.centroid(np.sqrt(m1)), slab.centroid(np.sqrt(m2))]
    ratios.append([rows[-1][0]/dm[0], rows[-1][1]/dm[1]])
    print(f"sphere R={R:.0f}: d_eff l=1 {rows[-1][0]:.4f}, l=2 {rows[-1][1]:.4f}, static {rows[-1][2]:.4f} bohr")
    print(f"sphere R={R:.0f}: slab d at mode frequency l=1 {dm[0]:.4f}, l=2 {dm[1]:.4f} bohr")
limit = lambda y: np.polyfit(radii[0]/radii, y, 2)[-1]
for k, name in enumerate(("wM", "w2", "0")):
    ex = limit(np.array(rows)[:, k])
    assert abs(ex/dfl[name]-1) < 0.02
    print(f"R->inf d_eff = {ex:.4f} bohr, slab d({name}) = {dfl[name]:.4f} bohr")
rat = [limit(np.array(ratios)[:, k]) for k in (0, 1)]
assert max(abs(r-1) for r in rat) < 0.01
print(f"R->inf d_eff / d(mode frequency): l=1 {rat[0]:.4f}, l=2 {rat[1]:.4f}")

def moments(tag, w2, F, N, R, out):
    al = (F/w2).sum(); E1 = np.sqrt(F.sum()/al); E3 = np.sqrt(F@w2/F.sum())
    assert abs(F.sum()/N-1) < 1e-3 and abs((1-E3**2/wM**2)/(out/N)-1) < 0.03
    assert E1 <= E3 < wM
    print(f"{tag}: sum F = {F.sum():.3f}, dN/N = {out/N:.4f}, 1-(E3/wM)^2 = {1-E3**2/wM**2:.4f}")
    print(f"{tag}: alpha/R^3 = {al/R**3:.4f}, E1 = {E1*eV:.4f} eV, E3 = {E3*eV:.4f} eV")
    return E1
sp = Fluid(R92, 0.15, 10.0, True); a2, Fa = sp.modes(1)
E1 = moments("fluid N=92", a2, Fa, sp.N, R92, sp.out); w1 = np.sqrt(a2[0])
assert np.argmax(Fa) == 0 and w1 <= E1
print(f"fluid N=92: mode {w1*eV:.4f} eV, shift {(w1-wM)*eV:+.4f} eV, strength {Fa[0]/sp.N:.4f}")
print(f"fluid N=92: d-formula {wM*np.sqrt(1-2*dfl['wM']/R92)*eV:.4f} eV, 3s/R = {3*spill/R92:.4f}")
print(f"fluid N=92: d_eff {R92*(1-a2[0]/wM**2)/2:.4f}, slab d at mode {slab.centroid(w1):.4f} bohr")

# ---------- Kohn-Sham jellium and TDLDA dipole response ----------
# The outer wall lies 16 bohr outside R. Above the ionization threshold the lines are
# box states; the N=20 peak, its shift and its d_eff depend on the box size and are
# not converged values for a free cluster.
def tdlda(N, occ):
    R = rs*N**(1/3); x, h, n = grid(R, 0.35, 16.0); cor = -4*pi*h*h/12
    occ = occ+[0]; area = 4*pi*x*x; vext = vball(x, N, R); C = coul(x, 0, True)/(4*pi)
    T = [-lap(n, h, (-1)**(l+1))/2+np.diag(l*(l+1)/(2*x*x)) for l in range(len(occ))]
    def pot(rho):
        vx, fx = lda(rho/area)
        return vext+h*(C@rho)+cor*rho/area+vx, fx
    def cycle(v):
        ev = [np.linalg.eigh(t+np.diag(v)) for t in T]
        rho = sum(2*(2*l+1)*(ev[l][1][:, :k]**2).sum(1) for l, k in enumerate(occ))/h
        return ev, rho, *pot(rho)
    g = area*expit(-(x-R)/0.6); v = pot(g*N/(h*g.sum()))[0]
    for _ in range(80):
        ev, rho, vo, fx = cycle(v); r0 = vo-v
        if abs(r0).max() < 1e-9: break
        chi = np.zeros((n, n))
        for l, k in enumerate(occ):
            e, c = ev[l]
            for i in range(k):
                P = c[:, [i]]*c[:, k:]; chi += (P*(4*(2*l+1)/(e[i]-e[k:])))@P.T/h
        st = np.linalg.solve(np.eye(n)-(h*C+np.diag((fx+cor)/area))@chi, r0); t = 1.0
        while t > 0.02 and np.linalg.norm(cycle(v+t*st)[2]-v-t*st) > np.linalg.norm(r0):
            t /= 2
        v = v+t*st
    assert abs(r0).max() < 1e-9
    homo = max(ev[l][0][k-1] for l, k in enumerate(occ) if k)
    lumo = min(ev[l][0][k] for l, k in enumerate(occ))
    assert lumo > homo
    Ps, De, A = [], [], []
    for l, k in enumerate(occ):
        for i in range(k):
            for m in (l-1, l+1):
                if m < 0: continue
                Ps.append(ev[l][1][:, [i]]*ev[m][1][:, occ[m]:])
                De.append(ev[m][0][occ[m]:]-ev[l][0][i])
                A.append(np.full(n-occ[m], 2*max(l, m)/3))
    De = np.concatenate(De); Q = np.hstack(Ps)*np.sqrt(2*np.concatenate(A)*De)
    ker = 3/(4*pi)*(coul(x, 1, True)+np.diag((fx+cor)/(x*x*h)))
    w2, X = np.linalg.eigh(np.diag(De**2)+Q.T@(ker@Q)); F = (X.T@(Q.T@x))**2
    assert w2[0] > 0
    tag = f"TDLDA N={N}"
    print(f"{tag}: R = {R:.4f} bohr, HOMO {homo*eV:.4f} eV, gap {(lumo-homo)*eV:.4f} eV")
    moments(tag, w2, F, N, R, float(CubicSpline(x, rho).integrate(R, n*h)))
    E = np.arange(1.5, 5.0, 0.002); eta = 0.15
    peak = E[np.argmax((F/((E[:, None]-np.sqrt(w2)*eV)**2+eta**2)).sum(1))]
    frac = F[w2 < wM**2].sum()/N
    assert peak < wM*eV and frac > 0.5
    print(f"{tag}: peak {peak:.3f} eV (HWHM {eta} eV), shift {peak-wM*eV:+.3f} eV")
    print(f"{tag}: strength below wM {frac:.3f}, d_eff = {R*(1-(peak/eV/wM)**2)/2:.3f} bohr")
tdlda(20, [2, 1, 1])
tdlda(92, [3, 2, 2, 1, 1, 1])
print("checks complete")
```

Output:

```
rs = 4.0 bohr, n0 = 0.003730 bohr^-3, lambda = 0.11111
hbar wp = 5.8914 eV, hbar wM = 3.4014 eV
hbar vF = 13.0557 eV bohr, hbar beta = 10.1129 eV bohr
R(N=92) = 18.0574 bohr = 9.5556 A
hard wall d(0): centroid -1.7165, formula -1.7165 bohr
hard wall d(wM): centroid -2.1023, formula -2.1023 bohr
hard wall d(wM) = -1.1125 A; lowest slab mode/wp = 1.00227
hard wall l=1: classical 3.4014, exact 3.8505, grid 3.8505 eV
hard wall l=2: classical 3.7261, exact 4.5368, grid 4.5368 eV
hard wall l=3: classical 3.8569, exact 5.0474, grid 5.0474 eV
hard wall l=1: d-formula 3.7767 eV, linear 3.7974 eV
hard wall l=1 exact shift = +0.4491 eV
fluid slab: mu = -2.4424 eV, vacuum emission threshold = 7.3271 eV
fluid slab: s = 0.3795 bohr, mode sum / wp^2 = 0.3795 bohr
fluid d(0): centroid 0.7813, spectral 0.7813 bohr
fluid d(wM): centroid 1.8405, spectral 1.8405 bohr
fluid d(w2): centroid 2.4677, spectral 2.4677 bohr
fluid d(wM) = 0.9740 A; 1.5 d(0) = 1.1720, 1.5 s = 0.5692 bohr
slab modes below wp: 1, lowest 4.6162 eV = 0.7836 wp
d(0) parts: below wp +0.9557, above wp -0.1744 bohr
d(wM) parts: below wp +2.0909, above wp -0.2503 bohr
fluid + wall at 0 bohr: s = 0.0000, d(wM) = -1.7653 bohr
fluid + wall at 1 bohr: s = 0.1271, d(wM) = -0.8620 bohr
fluid + wall at 2 bohr: s = 0.2989, d(wM) = -0.0218 bohr
sphere R=40: d_eff l=1 1.5592, l=2 1.7304, static 0.7657 bohr
sphere R=40: slab d at mode frequency l=1 1.6716, l=2 1.9516 bohr
sphere R=80: d_eff l=1 1.6848, l=2 2.0171, static 0.7732 bohr
sphere R=80: slab d at mode frequency l=1 1.7455, l=2 2.1396 bohr
sphere R=160: d_eff l=1 1.7582, l=2 2.2119, static 0.7772 bohr
sphere R=160: slab d at mode frequency l=1 1.7898, l=2 2.2769 bohr
R->inf d_eff = 1.8386 bohr, slab d(wM) = 1.8405 bohr
R->inf d_eff = 2.4409 bohr, slab d(w2) = 2.4677 bohr
R->inf d_eff = 0.7813 bohr, slab d(0) = 0.7813 bohr
R->inf d_eff / d(mode frequency): l=1 1.0000, l=2 1.0006
fluid N=92: sum F = 92.000, dN/N = 0.0610, 1-(E3/wM)^2 = 0.0610
fluid N=92: alpha/R^3 = 1.1246, E1 = 3.2074 eV, E3 = 3.2961 eV
fluid N=92: mode 3.1404 eV, shift -0.2611 eV, strength 0.9286
fluid N=92: d-formula 3.0350 eV, 3s/R = 0.0630
fluid N=92: d_eff 1.3328, slab d at mode 1.5439 bohr
TDLDA N=20: R = 10.8577 bohr, HOMO -2.7101 eV, gap 0.5123 eV
TDLDA N=20: sum F = 20.000, dN/N = 0.1469, 1-(E3/wM)^2 = 0.1469
TDLDA N=20: alpha/R^3 = 1.3633, E1 = 2.9131 eV, E3 = 3.1416 eV
TDLDA N=20: peak 2.650 eV (HWHM 0.15 eV), shift -0.751 eV
TDLDA N=20: strength below wM 0.790, d_eff = 2.134 bohr
TDLDA N=92: R = 18.0574 bohr, HOMO -3.0209 eV, gap 0.5740 eV
TDLDA N=92: sum F = 91.999, dN/N = 0.0853, 1-(E3/wM)^2 = 0.0853
TDLDA N=92: alpha/R^3 = 1.1952, E1 = 3.1113 eV, E3 = 3.2531 eV
TDLDA N=92: peak 3.004 eV (HWHM 0.15 eV), shift -0.397 eV
TDLDA N=92: strength below wM 0.822, d_eff = 1.987 bohr
checks complete
```
